# Regularised Fourier imaging of sheet currents: height, noise and narrow paths: a program that tests the result

```python
"""Sheet current from a scanned perpendicular magnetic field (SI units).

Result under test: minimising |B - B_model|^2 + lam*|K|^2 gives a current map
equal to the true one times W(k) = 1/(1+exp(2(k z - L))), L = ln(mu0/(2 sqrt(lam))).
A line current I then appears as I sin(L x/z)/(2 z sinh(pi x/(2 z))), and its
peak-to-noise ratio depends on L and on noise*pixel, but not on the height z.
Symbols: K sheet current (A/m), g stream function (A), Kx = dg/dy, Ky = -dg/dx,
z sensor height, k wave number, eta = field noise per pixel times pixel size.
Arrays are [y, x] in FFT order, with the origin at index 0.
"""
import numpy as np
from scipy.constants import mu_0
from scipy.integrate import quad
from scipy.optimize import brentq

NM = 1e-9
rng = np.random.default_rng(12345)

# ---------------- device and scan ----------------
current = 20e-6            # per path
path_width = 30 * NM
spacing = 70 * NM          # between path centres
arm_x = 300 * NM           # midpoint between the two paths of the right arm
arm_y = 700 * NM           # half length of the arms
centres = np.array([arm_x - spacing / 2, arm_x + spacing / 2])
base_z = 60 * NM
base_pixel = 15 * NM
base_noise = 2e-6
eta = base_noise * base_pixel
target_snr = 10.0
n_grid = 405               # odd: no unpaired Nyquist mode
nodes, weights = np.polynomial.legendre.leggauss(5)
weights = weights / 2


# ---------------- forward field by Biot-Savart ----------------
def segment(s, lo, hi, rho2):
    """Integral of 1/R^3 along a straight segment."""
    return ((hi - s) / np.sqrt((hi - s)**2 + rho2)
            - (lo - s) / np.sqrt((lo - s)**2 + rho2)) / rho2


def loop_field(x, y, z, half_x, half_y):
    """Bx and Bz per ampere of a counterclockwise rectangular filament."""
    right = segment(y, -half_y, half_y, (x - half_x)**2 + z**2)
    left = segment(y, -half_y, half_y, (x + half_x)**2 + z**2)
    bottom = segment(x, -half_x, half_x, (y + half_y)**2 + z**2)
    top = segment(x, -half_x, half_x, (y - half_y)**2 + z**2)
    bz = (-(x - half_x) * right + (x + half_x) * left
          + (y + half_y) * bottom - (y - half_y) * top)
    bx = z * (right - left)
    return mu_0 / (4 * np.pi) * bx, mu_0 / (4 * np.pi) * bz


def device_field(n, pixel, z):
    axis = np.fft.fftfreq(n) * n * pixel
    x, y = axis[None, :], axis[:, None]
    bx, bz = np.zeros((n, n)), np.zeros((n, n))
    for centre in centres:
        for node, weight in zip(nodes, weights):
            half_x = centre + node * path_width / 2
            fx, fz = loop_field(x, y, z, half_x, arm_y + half_x - arm_x)
            bx += current * weight * fx
            bz += current * weight * fz
    return bx, bz


# ---------------- inversion ----------------
def wave_vectors(n, pixel):
    k = 2 * np.pi * np.fft.fftfreq(n, pixel)
    return k[None, :], k[:, None]


def reconstruct(field, pixel, z, lam):
    """Fourier transform of the regularised stream function."""
    kx, ky = wave_vectors(field.shape[0], pixel)
    k = np.hypot(kx, ky)
    alpha = mu_0 / 2 * np.exp(-k * z)
    stream = alpha / (alpha**2 + lam) * np.fft.fft2(field)
    stream = stream / np.where(k > 0, k, 1.0)
    stream[0, 0] = 0
    return stream


def cut_ky(stream, pixel, xs):
    """Ky along y = 0 at arbitrary x, by the Fourier series."""
    n = stream.shape[0]
    kx, _ = wave_vectors(n, pixel)
    row = (-1j * kx * stream).sum(axis=0) / n**2
    return (np.exp(1j * np.outer(xs, kx[0])) @ row).real


def lam_of(L):
    return (mu_0 / 2)**2 * np.exp(-2 * L)


# ---------------- derived formulas ----------------
def line_shape(u, L):
    """z*K/I for a line current, u = x/z."""
    u = np.asarray(u, dtype=float)
    small = np.abs(u) < 1e-9
    v = np.where(small, 1.0, u)
    return np.where(small, L / np.pi,
                    np.sin(L * v) / (2 * np.sinh(np.pi * v / 2)))


def line_fwhm(L):
    return 2 * brentq(lambda u: float(line_shape(u, L)) - L / (2 * np.pi),
                      1e-3 / L, np.pi / L)


def line_curvature(u, L):
    c = np.pi / 2
    sh, ch = np.sinh(c * u), np.cosh(c * u)
    return (-L**2 * np.sin(L * u) / sh - 2 * L * np.cos(L * u) * c * ch / sh**2
            + np.sin(L * u) * c**2 * (1 + ch**2) / sh**3) / 2


def two_line_limit(L):
    """Spacing/z of two thin lines at which the midpoint curvature changes sign."""
    return 2 * brentq(line_curvature, 0.3 / L, np.pi / L, args=(L,))


def snr(L, noise_density):
    return (mu_0 * current / noise_density * np.exp(-L)
            * np.sqrt(np.log1p(np.exp(2 * L)) / np.pi))


def choose_L(noise_density):
    return brentq(lambda L: snr(L, noise_density) - target_snr, 0.0, 15.0)


def current_noise(L, z):
    return (eta * np.exp(L) * np.sqrt(np.log1p(np.exp(2 * L)))
            / (2 * np.sqrt(np.pi) * mu_0 * z))


def predicted_cut(xs, z, L):
    total = np.zeros_like(xs)
    for centre in centres:
        for node, weight in zip(nodes, weights):
            pos = centre + node * path_width / 2
            total += weight * current / z * (line_shape((xs - pos) / z, L)
                                             - line_shape((xs + pos) / z, L))
    return total


def strip_shape(x, width, z, L):
    return float(np.sum(weights * line_shape((x + nodes * width / 2) / z, L)))


def strip_fwhm(width, z, L):
    half = strip_shape(0.0, width, z, L) / 2
    return 2 * brentq(lambda x: strip_shape(x, width, z, L) - half,
                      0.0, width / 2 + np.pi * z / L)


L0 = choose_L(eta)
lam0 = lam_of(L0)

# Closed segment fields against direct Biot-Savart quadrature
point = np.array([210.0, -130.0, 60.0]) * NM
corners = np.array([[300, -700, 0], [300, 700, 0], [-300, 700, 0],
                    [-300, -700, 0]]) * NM
direct = np.zeros(3)
for i in range(4):
    start, step = corners[i], corners[(i + 1) % 4] - corners[i]
    for comp in (0, 2):
        def integrand(t):
            r = point - start - t * step
            return np.cross(step, r)[comp] / np.dot(r, r)**1.5
        direct[comp] += quad(integrand, 0, 1, limit=300, epsrel=1e-10)[0]
direct *= mu_0 / (4 * np.pi)
closed = loop_field(*point, 300 * NM, 700 * NM)
assert np.allclose([direct[0], direct[2]], closed, rtol=1e-6)

# Decay law of a sinusoidal current from the Biot-Savart integral of lines
for kz in (0.7, 2.0):
    integral = quad(lambda s: s / (s * s + 1), 0, np.inf,
                    weight='sin', wvar=kz)[0]
    assert abs(integral / np.pi - np.exp(-kz) / 2) < 1e-6

# Filter against a dense least-squares minimisation
n_small, p_small, z_small, lam_small = 9, 15 * NM, 20 * NM, lam_of(3.0)
kx, ky = wave_vectors(n_small, p_small)
k_abs = np.hypot(kx, ky)
unit = np.fft.fft2(np.eye(n_small**2).reshape(-1, n_small, n_small))


def dense(symbol):
    return np.fft.ifft2(symbol * unit).real.reshape(n_small**2, -1).T


matrix = np.vstack([dense(mu_0 / 2 * k_abs * np.exp(-k_abs * z_small)),
                    np.sqrt(lam_small) * dense(1j * kx + 0 * ky),
                    np.sqrt(lam_small) * dense(1j * ky + 0 * kx)])
data = rng.normal(size=(n_small, n_small)) * 1e-6
rhs = np.concatenate([data.ravel(), np.zeros(2 * n_small**2)])
solved = np.linalg.lstsq(matrix, rhs, rcond=1e-11)[0]
filtered = np.fft.ifft2(reconstruct(data, p_small, z_small, lam_small)).real
assert np.max(abs(solved - filtered.ravel())) < 1e-7 * np.max(abs(filtered))


# Line response against quadrature of the passband
def passband_integral(u, L, width_over_z=0.0):
    return quad(lambda q: np.cos(q * u) * np.sinc(q * width_over_z / (2 * np.pi))
                / (1 + np.exp(2 * (q - L))), 0, L + 18, limit=400)[0] / np.pi


for u in (0.0, 0.2, 0.6, 1.5):
    assert abs(passband_integral(u, L0) - line_shape(u, L0)) < 0.2 * np.exp(-2 * L0)
assert abs(passband_integral(0, 1.0)
           - np.log1p(np.exp(2.0)) / (2 * np.pi)) < 1e-8
fwhm_u, limit_u = line_fwhm(L0), two_line_limit(L0)
for factor, sign in ((0.95, -1), (1.05, 1)):
    h = factor * limit_u / 2
    bend = (passband_integral(h - 0.02, L0) + passband_integral(h + 0.02, L0)
            - 2 * passband_integral(h, L0))
    assert bend * sign > 0
apparent = {w: strip_fwhm(w * NM, base_z, L0) / NM for w in (10, 30, 60)}
for w, seen in apparent.items():
    ratio = (passband_integral(seen * NM / 2 / base_z, L0, w * NM / base_z)
             / passband_integral(0, L0, w * NM / base_z))
    assert abs(ratio - 0.5) < 1e-3

# Two-dimensional reconstructions at three heights, equal scan time per area
xs_cut = np.linspace(100, 500, 401) * NM
xs_arm = np.linspace(0, 700, 1401) * NM
probe = np.array([centres[0], arm_x, centres[1]])


def arm_current(stream, pixel, xs):
    values = cut_ky(stream, pixel, xs)
    return np.sum((values[1:] + values[:-1]) / 2 * np.diff(xs))


rows, stored = [], {}
for z in (30 * NM, 60 * NM, 120 * NM):
    pixel = z / 4
    bx, bz = device_field(n_grid, pixel, z)
    stream = reconstruct(bz, pixel, z, lam0)
    stored[round(z / NM)] = (bx, bz, stream)
    cut = cut_ky(stream, pixel, xs_cut)
    error = np.max(abs(cut - predicted_cut(xs_cut, z, L0))) / np.max(cut)
    assert error < 0.02                 # finite window and finite arm length
    total = arm_current(stream, pixel, xs_arm)
    assert abs(total / (2 * current) - 1) < 0.03
    inner, gap, outer = cut_ky(stream, pixel, probe)
    dip = (inner + outer) / 2 - gap
    assert (dip > 0) == (limit_u * z < spacing)
    kx, _ = wave_vectors(n_grid, pixel)
    variance, dip_variance = 0.0, 0.0
    for _ in range(4):
        noise = rng.normal(0, eta / pixel, (n_grid, n_grid))
        noise_hat = -1j * kx * reconstruct(noise, pixel, z, lam0)
        variance += np.var(np.fft.ifft2(noise_hat).real) / 4
        contrast = (np.cos(kx * spacing / 2) - 1) * noise_hat
        dip_variance += np.var(np.fft.ifft2(contrast).real) / 4
    sigma_mc = np.sqrt(variance)
    assert abs(sigma_mc / current_noise(L0, z) - 1) < 0.04   # sampling scatter
    peak_mc = current / z * passband_integral(0, L0)
    assert abs(peak_mc / sigma_mc / target_snr - 1) < 0.04
    rows.append((z / NM, pixel / NM, eta / pixel * 1e6, fwhm_u * z / NM,
                 limit_u * z / NM, (inner + outer) / 2, gap, dip,
                 np.sqrt(dip_variance), sigma_mc, total * 1e6, error))

# Noise at which the two-line limit of ideal thin lines (zero midpoint curvature)
# equals the path spacing at the greatest height. Paths of finite width need less
# noise, and a positive dip (path centres minus midpoint) needs less still.
far_z = 120 * NM
L_need = brentq(lambda L: two_line_limit(L) * far_z - spacing, 3.0, 11.0)
quieter = snr(L_need, eta) / target_snr
for factor, sign in ((0.9, -1), (1.1, 1)):
    trial = reconstruct(stored[120][1], far_z / 4, far_z, lam_of(factor * L_need))
    a, b, c = cut_ky(trial, far_z / 4, arm_x + np.array([-5, 0, 5]) * NM)
    assert sign * (a + c - 2 * b) > 0
noise_table = [(f, choose_L(f * eta)) for f in (0.1, 1.0, 10.0)]

# Neglected effects for the base scan
bx, bz, base_stream = stored[60]
base_cut = cut_ky(base_stream, base_pixel, xs_cut)
base_peak = np.max(base_cut)


def peak_change(field, assumed_z):
    trial = reconstruct(field, base_pixel, assumed_z, lam0)
    return np.max(cut_ky(trial, base_pixel, xs_cut)) / base_peak - 1


height_error = 5 * NM
change_high = peak_change(bz, base_z + height_error)
change_low = peak_change(bz, base_z - height_error)
assert change_high > 0 > change_low
thickness = 10 * NM
offset = thickness / (2 * np.sqrt(3))
thick_field = (device_field(n_grid, base_pixel, base_z + offset)[1]
               + device_field(n_grid, base_pixel, base_z - offset)[1]) / 2
change_thick = peak_change(thick_field, base_z)
tilt = np.radians(2.0)
tilted = reconstruct(np.cos(tilt) * bz + np.sin(tilt) * bx,
                     base_pixel, base_z, lam0)
tilt_error = np.max(abs(cut_ky(tilted, base_pixel, xs_cut) - base_cut)) / base_peak
n_crop = 61
crop = reconstruct(device_field(n_crop, base_pixel, base_z)[1],
                   base_pixel, base_z, lam0)
crop_total = arm_current(crop, base_pixel,
                         np.linspace(0, n_crop * base_pixel / 2, 1001))
assert abs(crop_total / (2 * current) - 1) > abs(rows[1][10] * 1e-6 / (2 * current) - 1)
coarse_pixel = 50 * NM
coarse = reconstruct(device_field(121, coarse_pixel, base_z)[1],
                     coarse_pixel, base_z, lam0)
coarse_error = np.max(abs(cut_ky(coarse, coarse_pixel, xs_cut) - base_cut)) / base_peak
assert np.pi * base_z / coarse_pixel < L0 and coarse_error > 0.1
density = current / (path_width * thickness)
resistivity, oxide, oxide_kappa = 6e-8, 300 * NM, 1.4   # rough typical values
heating = density**2 * resistivity * thickness * oxide / oxide_kappa

# ---------------- report ----------------
print(f"current per path {current*1e6:.1f} uA, path width {path_width/NM:.0f} nm")
print(f"path spacing {spacing/NM:.0f} nm, arm midpoint x {arm_x/NM:.0f} nm")
print(f"mean arm half length {arm_y/NM:.0f} nm, grid {n_grid} x {n_grid}")
print(f"base height {base_z/NM:.0f} nm, pixel {base_pixel/NM:.0f} nm")
print(f"base field noise {base_noise*1e6:.1f} uT per pixel")
print(f"noise times pixel {eta/(1e-6*NM):.1f} uT nm")
print(f"mu0 I/(noise*pixel) {mu_0*current/eta:.1f}, target ratio {target_snr:.0f}")
print(f"cutoff L {L0:.3f}, lambda {lam0:.3e} T^2 m^2/A^2")
print(f"base cutoff wave number {L0/base_z*NM:.4f} 1/nm")
print(f"line FWHM / height {fwhm_u:.3f}; two-line limit / height {limit_u:.3f}")
print(f"sampling limit pi z/pixel {np.pi*base_z/base_pixel:.2f}")
for w, seen in apparent.items():
    print(f"true width {w} nm: apparent width {seen:.1f} nm at base height")
for r in rows:
    print(f"height {r[0]:.0f} nm: pixel {r[1]:.1f} nm, field noise {r[2]:.1f} uT")
    print(f"  line FWHM {r[3]:.1f} nm, two-line limit {r[4]:.1f} nm")
    print(f"  K at paths {r[5]:.1f} A/m, at gap {r[6]:.1f} A/m")
    print(f"  dip {r[7]:.1f} A/m, noise of dip {r[8]:.1f} A/m")
    print(f"  noise of Ky {r[9]:.2f} A/m, formula {current_noise(L0, r[0]*NM):.2f} A/m")
    print(f"  arm current {r[10]:.2f} uA, cut error {100*r[11]:.2f} % of peak")
for f, L in noise_table:
    print(f"noise x {f:.1f}: L {L:.3f}, base two-line limit "
          f"{two_line_limit(L)*base_z/NM:.1f} nm")
print(f"L for thin-line limit to equal spacing at {far_z/NM:.0f} nm height: {L_need:.3f}")
print(f"  noise must be x {quieter:.4f}, averaging time x {quieter**-2:.1f}")
print(f"assumed height +{height_error/NM:.0f} nm: peak {100*change_high:+.1f} %")
print(f"assumed height -{height_error/NM:.0f} nm: peak {100*change_low:+.1f} %")
print(f"film thickness {thickness/NM:.0f} nm: peak {100*change_thick:+.2f} %")
print(f"axis tilt {np.degrees(tilt):.0f} deg: cut error {100*tilt_error:.1f} % of peak")
print(f"window {n_crop*base_pixel/NM:.0f} nm: arm current {crop_total*1e6:.2f} uA")
print(f"pixel {coarse_pixel/NM:.0f} nm: cut error {100*coarse_error:.1f} % of peak")
print(f"current density {density*1e-4:.2e} A/cm2")
print(f"rough resistivity {resistivity*1e8:.1f} uohm cm, oxide {oxide/NM:.0f} nm")
print(f"rough oxide conductivity {oxide_kappa:.1f} W/(m K)")
print(f"one-dimensional temperature rise across oxide {heating:.2f} K")
print("finished without a failed check")
```

Printed output:

```
current per path 20.0 uA, path width 30 nm
path spacing 70 nm, arm midpoint x 300 nm
mean arm half length 700 nm, grid 405 x 405
base height 60 nm, pixel 15 nm
base field noise 2.0 uT per pixel
noise times pixel 30.0 uT nm
mu0 I/(noise*pixel) 837.8, target ratio 10
cutoff L 5.008, lambda 1.764e-17 T^2 m^2/A^2
base cutoff wave number 0.0835 1/nm
line FWHM / height 0.731; two-line limit / height 0.764
sampling limit pi z/pixel 12.57
true width 10 nm: apparent width 44.1 nm at base height
true width 30 nm: apparent width 46.4 nm at base height
true width 60 nm: apparent width 56.5 nm at base height
height 30 nm: pixel 7.5 nm, field noise 4.0 uT
  line FWHM 21.9 nm, two-line limit 22.9 nm
  K at paths 731.1 A/m, at gap -93.0 A/m
  dip 824.1 A/m, noise of dip 109.3 A/m
  noise of Ky 105.94 A/m, formula 106.27 A/m
  arm current 39.91 uA, cut error 0.03 % of peak
height 60 nm: pixel 15.0 nm, field noise 2.0 uT
  line FWHM 43.9 nm, two-line limit 45.8 nm
  K at paths 457.8 A/m, at gap 122.1 A/m
  dip 335.6 A/m, noise of dip 91.0 A/m
  noise of Ky 53.04 A/m, formula 53.14 A/m
  arm current 40.00 uA, cut error 0.00 % of peak
height 120 nm: pixel 30.0 nm, field noise 1.0 uT
  line FWHM 87.7 nm, two-line limit 91.7 nm
  K at paths 280.3 A/m, at gap 345.0 A/m
  dip -64.7 A/m, noise of dip 21.1 A/m
  noise of Ky 26.55 A/m, formula 26.57 A/m
  arm current 40.03 uA, cut error 0.00 % of peak
noise x 0.1: L 7.513, base two-line limit 32.0 nm
noise x 1.0: L 5.008, base two-line limit 45.8 nm
noise x 10.0: L 2.322, base two-line limit 79.7 nm
L for thin-line limit to equal spacing at 120 nm height: 6.804
  noise must be x 0.1935, averaging time x 26.7
assumed height +5 nm: peak +7.5 %
assumed height -5 nm: peak -9.0 %
film thickness 10 nm: peak +1.06 %
axis tilt 2 deg: cut error 3.2 % of peak
window 915 nm: arm current 31.42 uA
pixel 50 nm: cut error 51.8 % of peak
current density 6.67e+06 A/cm2
rough resistivity 6.0 uohm cm, oxide 300 nm
rough oxide conductivity 1.4 W/(m K)
one-dimensional temperature rise across oxide 0.57 K
finished without a failed check
```
